# Why does the permittivity of a doped semiconductor diverge at a finite donor density?

**Question.** I treat a shallow donor as a hydrogen atom with effective Bohr radius $a$ inside a host of relative permittivity $\epsilon_h$. My notes give its polarisability as $\tfrac92a^3$ "relative to the host", and then $\epsilon-\epsilon_h=18\pi Na^3\epsilon_h$ for a low donor density $N$. That is a straight line in $N$. Two lines further down, the permittivity diverges at $N_c^{1/3}a=(6\pi)^{-1/3}$, under the name "Herzfeld catastrophe". Where does the $\tfrac92$ come from, where does $\epsilon_h$ enter, and how does a straight line turn into a divergence? I would like to see it derived in two different ways, so that I can check one against the other.

---

**Answer.** The straight line is the first term of

$$\frac{\epsilon}{\epsilon_h}=\frac{1+2y}{1-y}=1+3y+3y^2+\dots,\qquad y=6\pi Na^3<1 .$$

The higher terms arise because each donor also feels the dipoles of the other donors. Route A below works with fields in real space. Route B works with energies, in parabolic coordinates for the single donor and in reciprocal space for the lattice.

## Conventions and model

SI units are used, and $e>0$, so the electron has charge $-e$. The host is a uniform dielectric with permittivity $\epsilon_b=\epsilon_0\epsilon_h$. The band is isotropic and parabolic with effective mass $m^*$. The donors are uncompensated, neutral and in their 1s ground state, and they sit on a cubic lattice with one donor per lattice point. The natural length and energy of a donor are

$$a=\frac{4\pi\epsilon_b\hbar^2}{m^*e^2},\qquad E_a=\frac{e^2}{4\pi\epsilon_b a}.$$

A donor in a field $F$ acquires the dipole $p=\kappa F$. The polarisability volume $\alpha$ is defined by $\kappa=4\pi\epsilon_b\,\alpha$. This is the meaning of "relative to the host": the permittivity in the definition is $\epsilon_0\epsilon_h$, not $\epsilon_0$.

The polarisation $P=Np$ counts the donor dipoles alone, because the response of the host is already in $\epsilon_b$. Hence $D=\epsilon_bE+P=\epsilon_0\epsilon E$.

## Route A: perturbed wavefunction and local field

### A1. The dipole of one donor

Measure lengths in $a$ and energies in $E_a$. A field $F$ along $z$ adds $fz$ to the Hamiltonian, with $f=eFa/E_a$:

$$H=-\tfrac12\nabla^2-\frac1r+fz,\qquad \psi_0=\frac{e^{-r}}{\sqrt\pi},\qquad E_0=-\tfrac12 .$$

Write $\psi=\psi_0+f\psi_1$. The terms linear in $f$ give

$$\left(-\tfrac12\nabla^2-\frac1r+\tfrac12\right)\psi_1=-z\psi_0 .$$

There is no first-order energy, since $\langle z\rangle=0$ in the 1s state. Try $\psi_1=z(A+Br)\psi_0$. For any radial function $h$, $\nabla^2(zh)=z(h''+4h'/r)$. With $h=(A+Br)e^{-r}$ the left side becomes

$$z\left[2B+\frac{A-2B}{r}\right]\psi_0 .$$

It equals $-z\psi_0$ if $B=-\tfrac12$ and $A=-1$. So

$$\psi_1=-z\left(1+\frac r2\right)\psi_0 .$$

To first order in $f$, and with $\langle z^2 g(r)\rangle=\tfrac13\langle r^2g(r)\rangle$ in the 1s state,

$$\langle z\rangle=2f\langle\psi_0|z|\psi_1\rangle=-\frac{2f}{3}\left(\langle r^2\rangle+\tfrac12\langle r^3\rangle\right).$$

The 1s averages are $\langle r^2\rangle=3$ and $\langle r^3\rangle=\tfrac{15}{2}$, which gives $\langle z\rangle=-\tfrac92f$. Back in ordinary units,

$$p=-ea\langle z\rangle=\frac92\,\frac{e^2a^2}{E_a}F=4\pi\epsilon_b\left(\tfrac92a^3\right)F .$$

Therefore $\alpha=\tfrac92a^3$.

### A2. The field that acts on a donor

Let $E$ be the macroscopic field, averaged over many lattice cells. The field $F$ at a donor differs from $E$, because $F$ contains the other donors as separate dipoles and leaves out the donor itself.

Draw a sphere around the donor, large compared with the donor spacing and small compared with the distance over which $E$ varies. Donors outside it can be treated as a continuous polarisation $P$. Donors inside it must be summed one by one. So take $E$, subtract the field of a continuously polarised sphere, and add the field of the separate dipoles.

*The continuous sphere.* A ball with uniform charge density $\rho$ has the interior field $\rho\mathbf r/(3\epsilon_b)$. Two balls with densities $\pm\rho$, the positive one displaced by $\mathbf d$, represent a polarisation $\mathbf P=\rho\mathbf d$. Where they overlap, the field is $-\rho\mathbf d/(3\epsilon_b)=-\mathbf P/(3\epsilon_b)$.

*The separate dipoles.* Equal dipoles $p$ along $z$ produce at the centre the $z$ component

$$\frac{p}{4\pi\epsilon_b}\sum_{\mathbf R\ne0}\frac{3Z^2-R^2}{R^5}.$$

Cubic symmetry makes the sums of $X^2/R^5$, $Y^2/R^5$ and $Z^2/R^5$ over the sphere equal, so this sum is zero. The transverse components contain $XZ$ and $YZ$ and cancel by the same symmetry.

What remains is the Lorentz field,

$$F=E+\frac{P}{3\epsilon_b}.$$

### A3. The permittivity

Insert this in $P=N\kappa F$ and define

$$y=\frac{N\kappa}{3\epsilon_b}=\frac{4\pi}{3}N\alpha=6\pi Na^3 .$$

Then $P=3y\epsilon_bE+yP$, so $P=3y\epsilon_bE/(1-y)$, and

$$\frac{\epsilon}{\epsilon_h}=1+\frac{P}{\epsilon_bE}=1+\frac{3y}{1-y}=\frac{1+2y}{1-y}.$$

To first order in $N$ this is your $\epsilon-\epsilon_h=18\pi Na^3\epsilon_h$. As $y\to1$ from below it diverges, at

$$N_c=\frac{1}{6\pi a^3},\qquad N_c^{1/3}a=(6\pi)^{-1/3},$$

which is 0.376.

The mechanism is feedback. A dipole $p$ on every donor adds $Np/(3\epsilon_b)$ to the field at each of them, and this induces a further dipole $yp$. Repeating the step gives the factor $1+y+y^2+\dots=1/(1-y)$.

## Route B: Stark energy and the stiffness of the lattice

### B1. The energy of one donor

This route obtains the polarisability from an energy, without the perturbed wavefunction $\psi_1$. In the units of A1 use the parabolic coordinates $\xi=r+z$ and $\eta=r-z$. For a state with no angular dependence around $z$, multiplying the Schrödinger equation by $-(\xi+\eta)/2$ gives

$$\left[\partial_\xi\xi\partial_\xi+\partial_\eta\eta\partial_\eta+1+\frac W2(\xi+\eta)-\frac f4(\xi^2-\eta^2)\right]\psi=0,$$

where $W$ is the energy. A product $u(\xi)v(\eta)$ separates it, with two separation constants that satisfy $Z_1+Z_2=1$. Put $W=-k^2/2$ and $x=k\xi$. The first factor obeys

$$\left[-\frac{d}{dx}x\frac{d}{dx}+\frac x4+gx^2\right]u=\frac{Z_1}{k}u,\qquad g=\frac{f}{4k^3}.$$

The second factor obeys the same equation with $x=k\eta$, with $Z_2$ for $Z_1$ and with $-g$ for $g$.

At $g=0$ the eigenfunctions are $v_n=e^{-x/2}L_n(x)$, with Laguerre polynomials $L_n$. They are orthonormal on $0<x<\infty$ and have eigenvalues $n+\tfrac12$. The perturbation acts on the lowest one as

$$x^2v_0=2v_0-4v_1+2v_2 .$$

Second-order perturbation theory therefore has two terms, with energy denominators 1 and 2:

$$\lambda(g)=\tfrac12+2g-\left(\frac{16}{1}+\frac42\right)g^2=\tfrac12+2g-18g^2 .$$

The condition $Z_1+Z_2=k[\lambda(g)+\lambda(-g)]=1$ becomes $k(1-36g^2)=1$. To second order in $f$ this means $k=1+\tfrac94f^2$, and

$$W=-\frac{k^2}{2}=-\tfrac12-\tfrac94f^2 .$$

In ordinary units the energy shift is $-\tfrac94(eFa)^2/E_a$. Setting it equal to $-\tfrac12\kappa F^2$ gives $\kappa=\tfrac92e^2a^2/E_a=4\pi\epsilon_b\left(\tfrac92a^3\right)$, as in Route A.

The energy in the field includes the term $-pF$. Without it, the polarised donor has the internal energy

$$-\tfrac12\kappa F^2+pF=\frac{p^2}{2\kappa}$$

above its ground state. This is the cost of a dipole $p$.

### B2. The interaction energy of the lattice

Give the donor at $\mathbf R$ the dipole $\mathbf p\cos(\mathbf q\cdot\mathbf R)$, and later let $q\to0$. The wave fixes the angle between the dipoles and the direction in which they vary, so no sample surface is needed.

Smear each dipole into a Gaussian whose Fourier transform is $e^{-k^2s^2/2}$. The lattice polarisation then has components at $\mathbf k=\mathbf G\pm\mathbf q$, where $\mathbf G$ are the reciprocal lattice vectors. Its charge density has the components $-i\mathbf k\cdot\mathbf P_k$, so the electrostatic energy per donor is

$$\frac{N}{4\epsilon_b}\sum_{\mathbf G}\frac{[(\mathbf G+\mathbf q)\cdot\mathbf p]^2}{|\mathbf G+\mathbf q|^2}\,e^{-|\mathbf G+\mathbf q|^2s^2}.$$

This includes the energy of each smeared dipole in its own field, which has to be removed. Since $\cos^2$ averages to $\tfrac12$, that self-energy is on average

$$\frac{p^2}{12\epsilon_b}J,\qquad J=\int\frac{d^3k}{(2\pi)^3}e^{-k^2s^2}=\frac{1}{8\pi^{3/2}s^3}.$$

Now let $q\to0$. The term $\mathbf G=0$ tends to $(\hat{\mathbf q}\cdot\mathbf p)^2$. In the other terms cubic symmetry replaces $(\mathbf G\cdot\mathbf p)^2/G^2$ by $p^2/3$. With $S=\sum_{\mathbf G}e^{-G^2s^2}$, the energy per donor after removal of the self-energy is

$$\frac{N}{4\epsilon_b}\left[(\hat{\mathbf q}\cdot\mathbf p)^2-\frac{p^2}{3}\right]+\frac{p^2}{12\epsilon_b}(NS-J).$$

Poisson's summation formula gives $NS=J\sum_{\mathbf R}e^{-R^2/4s^2}$. The term $\mathbf R=0$ cancels $J$, and the rest vanishes as $s\to0$. The bracket is thus the interaction of point dipoles. Its $-p^2/3$ plays the part of the Lorentz field, and no cavity was drawn.

### B3. Stiffness, permittivity and instability

Add the internal energy, which averages to $p^2/(4\kappa)$ per donor. Twice the total energy per donor is

$$U=\frac{p^2}{2\kappa}+\frac{N}{2\epsilon_b}\left[(\hat{\mathbf q}\cdot\mathbf p)^2-\frac{p^2}{3}\right].$$

With $N\kappa/\epsilon_b=3y$, the two orientations have the stiffnesses $d^2U/dp^2$:

$$K_\perp=\frac{1-y}{\kappa}\quad(\mathbf p\perp\mathbf q),\qquad K_\parallel=\frac{1+2y}{\kappa}\quad(\mathbf p\parallel\mathbf q).$$

*Permittivity.* Place fixed external charges in the host so that, without donors, they would produce a field of amplitude $E_0$ along $\mathbf q$. This adds $-pE_0$ to $U$, and the energy is stationary at $p=E_0/K_\parallel$. The donors contribute the macroscopic field $-Np/\epsilon_b$. The external charges fix $D$, so $\epsilon_hE_0=\epsilon E$, and

$$\frac{\epsilon_h}{\epsilon}=\frac{E}{E_0}=1-\frac{N}{\epsilon_bK_\parallel}=1-\frac{3y}{1+2y}=\frac{1-y}{1+2y}.$$

This is the result of Route A. It also shows that $\epsilon/\epsilon_h=K_\parallel/K_\perp$.

*Instability.* The divergence is the point where $K_\perp=0$. A transverse polarisation wave then costs no energy, and for $y>1$ it lowers the energy. The unpolarised lattice of bound electrons is stable against these waves for $y<1$ and unstable beyond. Herzfeld's criterion takes $y=1$ as the end of the insulating state.

## Numbers for a model semiconductor

Take a model host with assumed values $\epsilon_h=$ 12 and $m^*=$ 0.3 electron masses. Then $a=$ 2.12 nm and $N_c=$ 5.59 × 10¹⁸ cm⁻³. The last two columns compare the full formula with the straight line.

| $N$ (cm⁻³) | $y$ | $\epsilon/\epsilon_h$ | $1+3y$ |
|---|---|---|---|
| 1 × 10¹⁷ | 0.0179 | 1.05 | 1.05 |
| 1 × 10¹⁸ | 0.179 | 1.65 | 1.54 |
| 4 × 10¹⁸ | 0.715 | 8.53 | 3.15 |

The difference between the two columns is $3y^2/(1-y)$, so it is second order in $N$ at low density and diverges at $N_c$.

## What each route assumes

**Both routes** assume:

- a hydrogenic donor in a uniform host, with one isotropic parabolic band;
- neutral donors in the 1s state, on a cubic lattice;
- a response linear in the field;
- donors that act on each other as point dipoles, through their mean dipole moments, without exchange of electrons.

**Route A** further assumes a macroscopic field that varies slowly enough for the sphere to hold many donors. It takes equal dipoles throughout that sphere.

**Route B** further assumes an energy quadratic in the dipoles, and a polarisation wave much longer than the donor spacing. The Gaussian width is a device that drops out.

Their agreement checks the factors $\tfrac92$ and $\tfrac13$, but not the shared assumptions. One of these can be tested with the 1s state itself. The probability of finding the electron farther than $\rho a$ from its donor is

$$\int_\rho^\infty4r^2e^{-2r}\,dr=e^{-2\rho}(1+2\rho+2\rho^2).$$

On a simple cubic lattice at $N_c$, half the donor spacing corresponds to $\rho=\tfrac12(6\pi)^{1/3}$, and the probability is 50.3 %. More than half of each unperturbed electron cloud lies outside the sphere that touches the neighbouring spheres. Point dipoles are therefore an assumption at $N_c$ that the size of the donor does not justify. The value $(6\pi)^{-1/3}$ is the threshold of this dipole model.